# Rashba Spin-Subband Imbalance and Beating in Shubnikov-de Haas Oscillations, part 2

The resistance of a two-dimensional electron gas oscillates and beats in a perpendicular field $B$. We seek the Rashba coupling $\alpha > 0$ from the beat nodes. The electrons have charge $-e$, mass $m$ and g-factor $g$; $m_0$ is the free-electron mass. Assumption A1 is that one orbital subband is occupied, with $m$ isotropic and independent of energy. The coupling is linear in the wavevector, the Fermi level $E_F$ is fixed, and the resistance oscillations follow the density of states there.

At zero field the lower-energy branch (outer contour) has density $n_-$ and the upper (inner) $n_+$, with $n = n_- + n_+$ and $\Delta n = n_- - n_+$. The upper branch empties at $n = k_\alpha^2/\pi$. Define $k_\alpha = m\alpha/\hbar^2$, $Q^2 = k_\alpha^2 + 2mE_F/\hbar^2$, $k_F = \sqrt{2\pi n}$, $l = \sqrt{\hbar/eB}$, $\omega_c = eB/m$, $\kappa = k_\alpha l$, $\zeta = gm/2m_0$, $\delta = (1-\zeta)/2$. Already established, with $\Delta f = f_- - f_+$:

$$ 2\pi n = Q^2 + k_\alpha^2 , \qquad \pi \Delta n = k_\alpha Q , \qquad f_\pm = \frac{h}{e} n_\pm , $$
$$ \alpha = \frac{\hbar^2}{m} \sqrt{\pi} \left( \sqrt{n_-} - \sqrt{n_+} \right) \quad \text{(the inversion)} . $$

For weak coupling, $\Delta n \simeq k_\alpha k_F/\pi$ (the weak form).

**Lemma 4.** In units of $\hbar\omega_c$ the levels are one single level at $\delta$ and, for $N = 1, 2, \dots$, the pairs
$$ \varepsilon_N^\pm = N \pm \sqrt{ \delta^2 + 2 N \kappa^2 } . $$
A real-space grid calculation confirmed them.

Still to be proved is **part (c)** of the theorem: for $E_F > 0$, many filled Landau levels in both branches and equal amplitudes, the first-harmonic nodes satisfy
$$ \left( \frac{\Delta f}{B} \right)^2 + \left( 1 - \frac{g m}{2 m_0} \right)^2 = \left( j + \tfrac12 \right)^2 , \qquad j = 0, 1, 2, \dots $$

Remark 4 noted that a common offset would instead give $\Delta f/B = j + \tfrac12$. The opening example has nodes at 1.295 T, 0.694 T and 0.482 T, produced by $\Delta f = 1.64$ T and $\alpha = 0.600$ meV nm; assuming equal spacing in $1/B$ gives 1.54 T and 0.561 meV nm.

### Lemma 5: level indices at the Fermi level

Regard $N$ as a continuous variable. Let $N_+$ and $N_-$ be the values at which the upper and lower ladders meet the Fermi level.

**Lemma 5.** For $E_F > \tfrac12 |1 - \zeta| \hbar\omega_c$,
$$ N_- + N_+ = \frac{ f_- + f_+ }{ B } , \qquad N_- - N_+ = \sqrt{ \left( \frac{\Delta f}{B} \right)^2 + ( 1 - \zeta )^2 } . $$

*Proof.* Put $\varepsilon = E_F / \hbar\omega_c$. Both ladders satisfy $( N - \varepsilon )^2 = \delta^2 + 2 N \kappa^2$. Collecting powers of $N$,

$$ N^2 - 2 ( \varepsilon + \kappa^2 ) N + \varepsilon^2 - \delta^2 = 0 , $$
$$ N = \varepsilon + \kappa^2 \pm \sqrt{ ( \varepsilon + \kappa^2 )^2 - \varepsilon^2 + \delta^2 } = \varepsilon + \kappa^2 \pm \sqrt{ \kappa^2 ( 2\varepsilon + \kappa^2 ) + \delta^2 } . $$

The root exceeds $\kappa^2$, so one solution lies above $\varepsilon$ and the other below. On the upper ladder the energy is larger than the index, hence $N_+ < \varepsilon$. The product of the solutions is $\varepsilon^2 - \delta^2$, which is positive under the condition of the lemma, so $N_+$ is positive as well. The lower sign belongs to $N_+$ and the upper sign to $N_-$.

Now $2\varepsilon = 2 m E_F l^2 / \hbar^2 = l^2 ( Q^2 - k_\alpha^2 )$. Therefore

$$ \varepsilon + \kappa^2 = \frac{l^2}{2} ( Q^2 + k_\alpha^2 ) = \pi l^2 n , \qquad \kappa^2 ( 2\varepsilon + \kappa^2 ) = l^4 k_\alpha^2 Q^2 = ( \pi l^2 \Delta n )^2 . $$

Since $h / eB = 2\pi l^2$, we have $2\pi l^2 n = ( f_- + f_+ ) / B$ and $2\pi l^2 \Delta n = \Delta f / B$. The sum of the solutions is $2\pi l^2 n$. Their difference is $2 \sqrt{ ( \pi l^2 \Delta n )^2 + \delta^2 }$. Taking the factor 2 under the root and using $2\delta = 1 - \zeta$ completes the proof. $\square$

The sum of the indices is the semiclassical one. The difference is not, and it shows how far the two-frequency picture holds. The local frequency difference is

$$ \frac{ d ( N_- - N_+ ) }{ d ( 1/B ) } = \Delta f \, \frac{ \Delta f / B }{ \sqrt{ ( \Delta f / B )^2 + ( 1 - \zeta )^2 } } . $$

It tends to $\Delta f$ when $\Delta f / B$ is large compared with $|1 - \zeta|$, and is smaller otherwise. A separate model with $m = 0.05\, m_0$, $n = 10^{12}$ cm$^{-2}$, $\alpha = 10$ meV nm and $g = 0$ illustrates this. A Fourier transform of its density of states over $1/B$ from 2 to 8 T$^{-1}$ has peaks at 19.603 T and 21.753 T, located on a frequency grid with a step of 0.005 T, while $h n_\pm / e$ gives 19.596 T and 21.761 T. The peaks lie slightly closer together, as the formula requires.

### Proof of part (c)

For levels labelled by an integer $N$, let $N(\varepsilon)$ be the continuous index at energy $\varepsilon$. When many levels of a ladder lie below the Fermi level, Poisson summation gives the density of states of that ladder near the Fermi level:

$$ \sum_N \delta ( \varepsilon - \varepsilon_N ) = \frac{dN}{d\varepsilon} \sum_N \delta ( N(\varepsilon) - N ) = \frac{dN}{d\varepsilon} \left[ 1 + 2 \sum_{s \ge 1} \cos 2\pi s N(\varepsilon) \right] . $$

Broadening multiplies the harmonic $s = 1$ by a factor $R$ and suppresses the higher ones more strongly. With equal amplitudes, the first harmonics of the two ladders add to

$$ 2R \left[ \cos 2\pi N_- + \cos 2\pi N_+ \right] = 4R \cos [ \pi ( N_- + N_+ ) ] \, \cos [ \pi ( N_- - N_+ ) ] . $$

The first cosine is the rapid oscillation, of frequency $( f_- + f_+ ) / 2$. The second is the envelope. It vanishes when $N_- - N_+ = j + \tfrac12$. Squaring this condition and inserting Lemma 5 gives part (c). $\square$

**Remark 5 (unequal amplitudes).** From Lemma 5, $dN_\pm / d\varepsilon = 1 \mp \eta$ with $\eta = \kappa^2 / \sqrt{ ( \pi l^2 \Delta n )^2 + \delta^2 } \le k_\alpha / Q$. If the amplitudes are $A_-$ and $A_+$, the sum acquires the extra term

$$ - ( A_- - A_+ ) \sin [ \pi ( N_- + N_+ ) ] \, \sin [ \pi ( N_- - N_+ ) ] . $$

It is a quarter period out of phase with the main term. The main term still vanishes at the same fields, but an oscillation survives there, with the size $|A_- - A_+| / ( A_- + A_+ )$ relative to the maximum of the envelope. A Lorentzian half-width $\Gamma$ in energy corresponds to a half-width $( 1 \mp \eta ) \Gamma / \hbar\omega_c$ in the index $N_\pm$. With the damping factor derived below for Lorentzian broadening, this gives

$$ \frac{A_-}{A_+} \simeq \frac{ 1 + \eta }{ 1 - \eta } \, e^{ -4\pi \eta \Gamma / \hbar\omega_c } . $$

This ratio holds at zero temperature. Thermal averaging also damps the two ladders unequally, because the quantity $X = 2\pi^2 k_B T / \hbar\omega_c$ in the thermal factor derived below becomes $( 1 \mp \eta ) X$ for the ladder $N_\pm$. For $X \gg 1$ this multiplies the ratio by about $e^{-2\eta X} ( 1 + \eta ) / ( 1 - \eta )$. The surviving oscillation is small when $\eta$, $4\pi \eta \Gamma / \hbar\omega_c$ and $2 \eta X$ are all small. With strong coupling it need not be: for sharp levels at zero temperature its relative size is already $\eta$, and broad levels or a high temperature can make it larger. The beat then has minima without complete nodes.

**Remark 6 (limits).** For $\Delta f / B \gg |1 - \zeta|$ the nodes approach $\Delta f / B = j + \tfrac12$. For $\alpha \to 0$ the envelope becomes $\cos \pi ( 1 - \zeta ) = - \cos \pi\zeta$, which does not depend on $B$: Zeeman splitting in a perpendicular field produces no beating in this model. The node $j = 0$ exists when $|1 - \zeta| < \tfrac12$ and is absent otherwise.

### Reading a measurement

Part (c) is linear in $1/B^2$. If $( j + \tfrac12 )^2$ is plotted against $1/B_j^2$, the slope is $\Delta f^2$ and the intercept is $( 1 - \zeta )^2$. The coupling then follows from $n_\pm = e ( f_- + f_+ \mp \Delta f ) / 2h$ and the inversion in the first half. The index $j$ must be assigned correctly. An assignment wrong by an integer $s$ replaces $( j + \tfrac12 )^2$ by $( j + \tfrac12 )^2 + 2s ( j + \tfrac12 ) + s^2$. The middle term is proportional to $\sqrt{ \Delta f^2 / B^2 + ( 1 - \zeta )^2 }$, which is not linear in $1/B^2$, so with three or more precise nodes the error shows as a curvature of the plot. The curvature can be small. For the three nodes of the opening example, an index too high by one gives a plot that a shift of the middle node by 2.5 % would make straight, with $\Delta f \approx 1.94$ T and an intercept near 4. With only two nodes the index must be known in advance. If no node at higher field has been missed, the first one has the smallest $j$ for which $j + \tfrac12 > |1 - \zeta|$, so a rough value of $\zeta$ can settle it.

Beating by itself does not prove spin-orbit coupling. Consider two regions of equal signal without coupling, with densities $n \pm \Delta n$. Their frequencies are $h ( n \pm \Delta n ) / 2e$, and these also differ by $\Delta f$. Both have the same spin factor, so the envelope is $\cos ( \pi \Delta f / B )$. The node plot then has zero intercept. If the indices are assigned correctly, a clearly non-zero intercept argues against this particular alternative.

### Three factors that limit visibility

Lorentzian broadening of half-width $\Gamma = \hbar / 2\tau_q$, where $\tau_q$ is the quantum lifetime, averages the first harmonic. With $w = \Gamma / \hbar\omega_c$, closing the contour around the pole at $x = iw$ gives

$$ \int_{-\infty}^{\infty} \frac{w}{\pi} \frac{ e^{2\pi i x} }{ x^2 + w^2 } \, dx = 2\pi i \, \frac{w}{\pi} \, \frac{ e^{-2\pi w} }{ 2iw } = e^{-2\pi w} = e^{ -\pi / \mu_q B } , \qquad \mu_q = \frac{ e \tau_q }{ m } . $$

Temperature averages over the derivative of the Fermi function. Let $b = 2\pi k_B T / \hbar\omega_c$ and $I = \int e^{iby} \, dy / 4\cosh^2 ( y/2 )$. Shifting the line of integration by $2\pi i$ multiplies the integral by $e^{-2\pi b}$. The enclosed pole at $y = i\pi$ has residue $-i b \, e^{-\pi b}$, so

$$ I ( 1 - e^{-2\pi b} ) = 2\pi b \, e^{-\pi b} , \qquad I = \frac{X}{\sinh X} , \qquad X = \pi b = \frac{ 2\pi^2 k_B T }{ \hbar\omega_c } . $$

A Gaussian density distribution that spreads each frequency by $\sigma_f$ gives the factor $\exp ( -2\pi^2 \sigma_f^2 / B^2 )$, the Fourier transform of a Gaussian.

### Worked example: a nitride transistor channel

The inputs are rough values for the electron gas in an AlGaN/GaN high-electron-mobility transistor: $n = 10^{13}$ cm$^{-2}$, $m = 0.2\, m_0$, $\alpha = 0.6$ meV nm and $g = 2$. The quantum mobility $\mu_q = 10000$ cm$^2$/Vs, which corresponds to $\tau_q = 1.1$ ps, and the temperature $T = 0.5$ K are assumed conditions, under which the oscillation around the first node can be seen. The inputs give $k_\alpha = 1.575 \times 10^{-3}$ nm$^{-1}$ and $k_F = 0.7927$ nm$^{-1}$. Since $k_\alpha \ll k_F$,

$$ \Delta n = \frac{ 1.575 \times 10^{-3} \times 0.7927 }{ \pi } \ \text{nm}^{-2} = 3.97 \times 10^{10} \ \text{cm}^{-2} , $$

or 0.40 % of $n$. The frequencies are 207.61 T and 205.96 T, so $\Delta f = 1.643$ T. With $\zeta = 0.2$ we have $1 - \zeta = 0.8 > \tfrac12$, so the node $j = 0$ is absent. With $( 1 - \zeta )^2 = 0.64$, the first node has $j = 1$ and is at

$$ B_1 = \frac{1.643}{ \sqrt{ 2.25 - 0.64 } } = 1.295 \ \text{T} . $$

The next two are at 0.694 T and 0.482 T. The common-offset rule $\Delta f / B = j + \tfrac12$ of Remark 4 would put the node $j = 1$ at 1.096 T, 15 % too low, and would predict a node $j = 0$ at 3.29 T that does not exist. An explicit sum over broadened Landau levels at the same Fermi level has nodes within 0.04 % of the law. The node plot through them gives $\Delta f = 1.643$ T, intercept 0.639 and $\alpha = 0.600$ meV nm.

At the first node the broadening factor is 0.088 and the thermal factor 0.81. The second harmonics of the two ladders add in phase at a node of the first harmonic, so an oscillation at twice the frequency remains there, about 5 % of the envelope maximum at the first node. Broadening and temperature together leave 0.006 at the second node. At the third node broadening alone leaves 0.0015, and with the thermal factor $4 \times 10^{-4}$, so this node would be very hard to see under the assumed conditions. A density spread of 0.1 % rms adds a factor 0.60 at the first node. A density step of 0.79 % between two regions would imitate the beat frequency.

### The model and real channels

The visibility of the beat depends strongly on the quantum mobility, which is an assumed input here. At 3000 cm$^2$/Vs, with the other inputs held fixed, the broadening factor at the first node falls to $3 \times 10^{-4}$, and the beat would be very hard to see. Of the corrections to the coupling estimated here, the largest comes from a departure from linear coupling. The wurtzite crystal also allows a cubic term. If it opposes the linear one, the splitting becomes $2 ( \alpha k - \gamma k^3 )$, and the contours yield about $\alpha - \gamma k_F^2$. With a rough $\gamma = 0.3$ meV nm$^3$ this is 0.41 meV nm, 31 % below the linear coefficient. A measured value is then an effective coupling at that density. For a rough gap of 3.4 eV, nonparabolicity raises the mass at $k_F$ by about 7 % if only the in-plane kinetic energy is counted. The kinetic energy of confinement adds to it; in the triangular well described next it is about 90 meV, and the rise becomes about 12 %. Using the band-edge mass would overstate $\alpha$ by a similar fraction. A triangular-well estimate, with the mean field $e n / 2 \epsilon_r \epsilon_0$ and a rough relative permittivity $\epsilon_r = 10$, puts the second subband about 200 meV above the first. This does not establish A1, although the Fermi energy is only 120 meV. The potential of the electrons themselves flattens away from the interface, which brings the second subband closer to the first, and at this density it can lie below the Fermi level. For this channel A1 is therefore an assumption. It should be checked in each sample, for example by looking for an additional, much lower oscillation frequency from a second occupied subband. At 300 K, $k_B T$ is 26 meV against a cyclotron energy of 5.8 meV at 10 T, and the thermal factor at that field is about $10^{-36}$. The method therefore characterizes a channel at low temperature and cannot be applied to a device operating at room temperature. The full set of values is in the numerical output below.

## Computed results

```
density n (rough input)          1.000e+13 cm^-2
mass (rough input)               0.20 m0
alpha (rough input)              0.600 meV nm
g-factor (rough input)           2.0
quantum mobility (rough input)   10000 cm2/Vs
temperature (input)              0.50 K
Rashba wavenumber ka             1.57481e-03 nm^-1
k_F without coupling             0.79267 nm^-1
Fermi energy                     119.69 meV
spin splitting 2 alpha k_F       0.9512 meV
outer density                    5.01987e+12 cm^-2
inner density                    4.98013e+12 cm^-2
imbalance dn, formula            3.97345e+10 cm^-2
imbalance dn, contours           3.97345e+10 cm^-2
dn/n                             0.3973 %
density where inner branch ends  7.894e+07 cm^-2
strong test coupling             150 meV nm
weak-form error at that coupling 15.22 %
outer frequency                  207.6050 T
inner frequency                  205.9617 T
frequency sum                    413.5668 T
frequency difference df          1.6433 T
1 - g m/2m0                      0.800
largest grid-level error         2.3e-13 hbar*omega_c
node j=1: sum, law, usual rule   1.2946 1.2951 1.0955 T
node j=2: sum, law, usual rule   0.6937 0.6938 0.6573 T
node j=3: sum, law, usual rule   0.4822 0.4823 0.4695 T
df from node plot                1.6431 T
intercept (1-gm/2m0)^2 from plot 0.6391
alpha from node plot             0.5999 meV nm
df from equal-spacing rule       1.5364 T
alpha from equal-spacing rule    0.5610 meV nm
Fourier model: m, n              0.05 m0, 1.0e+12 cm^-2
Fourier model: alpha, g          10.0 meV nm, 0
Fourier peaks                    19.603 21.753 T
h n/e for these branches         19.596 21.761 T
cyclotron energy at node 1       0.7496 meV
broadening factor, nodes 1,2,3   0.0884 0.01080 0.00148
same, node 1, 3000 cm2/Vs        3.08e-04
thermal factor at node 1         0.8138
factor for 0.1 % rms density    0.6046
density step imitating the beat  0.7947 %
cubic coefficient (rough input)  0.30 meV nm^3
apparent alpha with cubic term   0.4115 meV nm
band gap (rough input)           3.4 eV
nonparabolic mass rise at k_F    6.81 %
relative permittivity (rough)    10.0
mean well field                  0.905 MV/cm
second subband above first       202.9 meV
k_B T at 300 K                   25.85 meV
log10 thermal factor, 300 K 10 T -36.0
```
